# Why High Permittivity Cannot Make Titanium Dioxide Insulate Silicon Directly: a numerical check

```python
"""
Result under test: at fixed equivalent oxide thickness (EOT), permittivity
suppresses tunnelling through a gate insulator but not thermionic emission:
    J_th = -A T^2 Li2(-exp((mu - phi)/kT)),   A = q m k^2/(2 pi^2 hbar^3).
At zero offset phi the ballistic current in a fixed straight-line potential
stays of this order for kappa from 7.8 to 312; space charge is left out there.
At finite offset, thermally assisted tunnelling just below the barrier top
adds to J_th and fades as the film field falls.
Symbols: phi = conduction-band offset (eV), mu = Fermi level (eV), both from
the silicon band edge at the interface; kappa = relative permittivity;
t = kappa*EOT/3.9 = film thickness (nm); V = voltage across the film.
One isotropic band with the free-electron mass is used everywhere.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import simpson, solve_ivp
from scipy.optimize import brentq
from scipy.special import airy

q, m, hbar, kB = const.e, const.m_e, const.hbar, const.k
temperature = 300.0
kT = kB * temperature / q                    # eV
mu = 0.0                                     # eV
V = 1.0                                      # V
EOT = 1.0                                    # nm
kappa_ref = 3.9
gate_fermi = 5.0                             # eV above gate band bottom
J_limit = 0.01                               # A/cm^2
mobility = 0.1                               # cm^2/(V s)
c = hbar**2 / (2 * m * q) * 1e18             # hbar^2/2m in eV nm^2
A = q * m * kB**2 / (2 * np.pi**2 * hbar**3) * 1e-4   # A/(cm^2 K^2)
AT2 = A * temperature**2


def thickness(kappa):
    return kappa * EOT / kappa_ref


def thermionic(phi):
    return AT2 * float(-mp.polylog(2, -mp.exp((mu - phi) / kT)).real)


def outer_wavenumbers(E):
    return np.sqrt(E / c), np.sqrt((E - mu + V + gate_fermi) / c)


def transmission(E, phi, t):
    """Wave equation through the sloping barrier, thin slices, gate to channel."""
    k_left, k_right = outer_wavenumbers(E)
    slices = max(400, int(t / 0.05))
    h = t / slices
    psi = np.ones_like(E, dtype=complex)
    slope = 1j * k_right
    for j in range(slices - 1, -1, -1):
        U = phi - V * (j + 0.5) / slices
        k = np.sqrt((E - U) / c + 1e-12j)
        co, si = np.cos(k * h), np.sin(k * h)
        psi, slope = psi * co - slope * si / k, slope * co + psi * k * si
    incident = 0.5 * (psi + slope / (1j * k_left))
    return k_right / (k_left * np.abs(incident)**2)


def supply(E):
    return kT * (np.logaddexp(0, (mu - E) / kT)
                 - np.logaddexp(0, (mu - V - E) / kT))


def wave_parts(kappa, phi):
    """Current carried below and above the barrier top, A/cm^2."""
    ranges = [(max(phi, 1e-6), phi + 0.6)]
    if phi > 0:
        ranges.insert(0, (1e-6, phi))
    parts = []
    for low, high in ranges:
        E = np.linspace(low, high, 1201)
        D = transmission(E, phi, thickness(kappa))
        parts.append(AT2 / kT**2 * simpson(D * supply(E), x=E))
    return (parts[0], parts[1]) if phi > 0 else (0.0, parts[0])


def wave_current(kappa, phi):
    return sum(wave_parts(kappa, phi))


# Test: thermionic formula against the flux integral over momentum space.
def momentum_flux(phi):
    nodes, weights = np.polynomial.legendre.leggauss(240)
    k_low = np.sqrt(2 * m * phi * q) / hbar
    k_high = np.sqrt(2 * m * (phi + 40 * kT) * q) / hbar
    p_high = np.sqrt(2 * m * 40 * kT * q) / hbar
    kx = k_low + (k_high - k_low) * (nodes + 1) / 2
    wx = weights * (k_high - k_low) / 2
    kp = p_high * (nodes + 1) / 2
    wp = weights * p_high / 2
    energy = hbar**2 * (kx[:, None]**2 + kp[None, :]**2) / (2 * m * q)
    f = 1 / (1 + np.exp((energy - mu) / kT))
    integrand = (hbar * kx / m)[:, None] * f * 2 * np.pi * kp[None, :]
    return 2 * q / (2 * np.pi)**3 * (wx @ integrand @ wp) * 1e-4


for phi in (0.0, 0.1, 0.5):
    assert abs(momentum_flux(phi) / thermionic(phi) - 1) < 1e-5
assert abs(momentum_flux(0.0) / (np.pi**2 / 12 * AT2) - 1) < 1e-5


# Test: sliced wave solution against exact Airy functions.
def transmission_airy(E, phi, t):
    k_left, k_right = outer_wavenumbers(E)
    F = V / t
    s = (c * F**2)**(1 / 3)
    ai, aip, bi, bip = airy((phi - V - E) / s)
    psi, psi_z = 1.0, -1j * k_right * s / F
    a = np.pi * (psi * bip - psi_z * bi)
    b = np.pi * (psi_z * ai - psi * aip)
    ai, aip, bi, bip = airy((phi - E) / s)
    psi0 = a * ai + b * bi
    slope0 = -(F / s) * (a * aip + b * bip)
    incident = 0.5 * (psi0 + slope0 / (1j * k_left))
    return k_right / (k_left * np.abs(incident)**2)


E_test = np.array([0.03, 0.2, 0.45, 0.6, 0.9])
for phi in (0.0, 0.5):
    sliced = transmission(E_test, phi, 3.0)
    assert np.allclose(sliced, transmission_airy(E_test, phi, 3.0), rtol=2e-3)

# Test: tunnelling exponent per nm of film at fixed voltage.
phi_t, E_t = 2.0, 0.1
top = phi_t - E_t
exponent_per_nm = 4 / (3 * V * np.sqrt(c)) * (top**1.5 - (top - V)**1.5)
D4 = transmission(np.array([E_t]), phi_t, 4.0)[0]
D5 = transmission(np.array([E_t]), phi_t, 5.0)[0]
wave_exponent = np.log(D4 / D5)
assert abs(wave_exponent / exponent_per_nm - 1) < 0.02

# Test: at zero offset the ballistic current is of thermionic order for each
# kappa in the list.
kappas = (7.8, 19.5, 39.0, 78.0, 156.0, 312.0)
J_zero = [wave_current(kap, 0.0) for kap in kappas]
for J in J_zero:
    assert 0.3 < J / thermionic(0.0) <= 1.0

# Test: at finite offset kappa removes tunnelling and leaves the floor.
parts_half = [wave_parts(kap, 0.5) for kap in kappas]
J_half = [below + above for below, above in parts_half]
assert J_half[0] / J_half[3] > 1e3
assert all(J1 > J2 for J1, J2 in zip(J_half, J_half[1:]))
for below, above in parts_half:
    assert 0.25 < above / thermionic(0.5) <= 1.0
for J in J_half[4:]:
    assert 0.25 < J / thermionic(0.5) < 4


# Test: excess over the floor is thermally assisted tunnelling.
# Leading-order WKB is inaccurate some hundredths of an eV below the top, and
# it ignores gate reflection, a smaller effect here; hence agreement is asked
# only within a factor of two.
def assisted_wkb(kappa, phi):
    E = np.linspace(1e-6, phi, 4001)
    depth = phi - E
    F = V / thickness(kappa)
    D = (4 * np.sqrt(E * depth) / phi
         * np.exp(-4 * depth**1.5 / (3 * np.sqrt(c) * F)))
    return AT2 / kT**2 * simpson(D * supply(E), x=E)


J_wkb = {kap: assisted_wkb(kap, 0.5) for kap in (39.0, 78.0)}
for kap, J in J_wkb.items():
    assert 0.5 < parts_half[kappas.index(kap)][0] / J < 2
assert parts_half[3][0] > parts_half[3][1]

# Test: high permittivity does not make up for a zero offset. With a sizeable
# offset, both the offset and the thickness that permittivity allows matter.
films = ((3.9, 3.0), (19.5, 1.5), (78.0, 0.0), (78.0, 1.0))
J_films = [wave_current(kap, phi) for kap, phi in films]
assert J_films[2] > 1e3 * J_films[0]
assert J_films[3] < J_films[0]
assert J_films[1] < J_films[0]

# Test: offset scale for the leakage limit, checked with the full wave current.
phi_min = mu + kT * np.log(AT2 / J_limit)
assert abs(thermionic(phi_min) / J_limit - 1) < 1e-6
J_at_min = wave_current(156.0, phi_min)
assert 0.25 < J_at_min / J_limit < 4
phi_wave = brentq(lambda p: np.log(wave_current(78.0, p) / J_limit),
                  0.4, 0.8, xtol=1e-4)
assert phi_min < phi_wave < phi_min + 3 * kT


# Test: space-charge-limited drift current from Poisson's equation.
def space_charge_law(kappa):
    t_m = thickness(kappa) * 1e-9
    eps = kappa * const.epsilon_0
    return 9 / 8 * eps * mobility * 1e-4 * V**2 / t_m**3 * 1e-4


def space_charge_numeric(kappa):
    t_m = thickness(kappa) * 1e-9
    eps_mob = kappa * const.epsilon_0 * mobility * 1e-4

    def voltage_error(log_J):
        J = np.exp(log_J)
        sol = solve_ivp(lambda x, y: [J / (eps_mob * y[0]), y[0]],
                        (0, t_m), [1e-3 * V / t_m, 0.0],
                        rtol=1e-8, atol=1e-10)
        return sol.y[1, -1] - V

    scale = np.log(eps_mob * V**2 / t_m**3)
    return np.exp(brentq(voltage_error, scale - 5, scale + 3)) * 1e-4


J_sc = {kap: space_charge_numeric(kap) for kap in (39.0, 78.0)}
for kap, J in J_sc.items():
    assert abs(J / space_charge_law(kap) - 1) < 1e-3
assert abs(J_sc[39.0] / J_sc[78.0] - 4) < 0.01
assert J_sc[78.0] < 0.1 * thermionic(0.0)
kappa_needed = 78.0 * np.sqrt(J_sc[78.0] / J_limit)
assert abs(space_charge_numeric(kappa_needed) / J_limit - 1) < 1e-3

print(f"temperature = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"Fermi level from silicon band edge = {mu:.1f} eV")
print(f"EOT = {EOT:.1f} nm, film voltage = {V:.1f} V")
print(f"gate Fermi energy = {gate_fermi:.1f} eV")
print(f"leakage limit = {J_limit:.2f} A/cm^2")
print(f"Richardson constant A = {A:.2f} A/(cm^2 K^2)")
print(f"A T^2 = {AT2:.3e} A/cm^2")
print(f"offset per decade of current = {kT*np.log(10):.4f} eV")
print("Thermionic current, any permittivity:")
for phi in (0.0, 0.1, 0.3, 0.5, 1.0):
    print(f"  offset {phi:.1f} eV: J_th = {thermionic(phi):.3e} A/cm^2")
print("Tunnelling exponent, offset 2.0 eV, electron energy 0.1 eV:")
print(f"  formula {exponent_per_nm:.3f} per nm, wave {wave_exponent:.3f} per nm")
print("Wave current J in A/cm^2; ratios are to J_th at the same offset:")
for kap, J0, J5, (below, above) in zip(kappas, J_zero, J_half, parts_half):
    t, floor = thickness(kap), thermionic(0.5)
    print(f"  kappa {kap:.1f}, t {t:.1f} nm, field {10*V/t:.3f} MV/cm")
    print(f"    offset 0.0 eV: J {J0:.3e}, ratio {J0/thermionic(0.0):.3f}")
    print(f"    offset 0.5 eV: J {J5:.3e}, ratio {J5/floor:.3e}")
    print(f"      below top {below/floor:.3e}, above top {above/floor:.3f}")
for kap, J in J_wkb.items():
    print(f"WKB below-top ratio, kappa {kap:.0f} = {J/thermionic(0.5):.3f}")
print("Film comparison, wave current:")
for (kap, phi), J in zip(films, J_films):
    print(f"  kappa {kap:.1f}, t {thickness(kap):.1f} nm, "
          f"offset {phi:.1f} eV: {J:.3e} A/cm^2")
print(f"offset for leakage limit, thermionic formula = {phi_min:.3f} eV")
print(f"wave current there, kappa 156 = {J_at_min:.3e} A/cm^2")
print(f"offset for leakage limit, wave, kappa 78 = {phi_wave:.3f} eV")
print(f"film mobility = {mobility:.1f} cm^2/(V s)")
for kap, J in J_sc.items():
    print(f"space-charge-limited J, kappa {kap:.0f} = {J:.3e} A/cm^2")
print(f"kappa needed to reach the limit this way = {kappa_needed:.2e}")
print(f"film thickness then = {thickness(kappa_needed)*1e-3:.1f} micrometre")
print("PASS")
```

Output:

```
temperature = 300 K, kT = 0.02585 eV
Fermi level from silicon band edge = 0.0 eV
EOT = 1.0 nm, film voltage = 1.0 V
gate Fermi energy = 5.0 eV
leakage limit = 0.01 A/cm^2
Richardson constant A = 120.17 A/(cm^2 K^2)
A T^2 = 1.082e+07 A/cm^2
offset per decade of current = 0.0595 eV
Thermionic current, any permittivity:
  offset 0.0 eV: J_th = 8.895e+06 A/cm^2
  offset 0.1 eV: J_th = 2.248e+05 A/cm^2
  offset 0.3 eV: J_th = 9.869e+01 A/cm^2
  offset 0.5 eV: J_th = 4.309e-02 A/cm^2
  offset 1.0 eV: J_th = 1.717e-10 A/cm^2
Tunnelling exponent, offset 2.0 eV, electron energy 0.1 eV:
  formula 12.058 per nm, wave 12.060 per nm
Wave current J in A/cm^2; ratios are to J_th at the same offset:
  kappa 7.8, t 2.0 nm, field 5.000 MV/cm
    offset 0.0 eV: J 4.270e+06, ratio 0.480
    offset 0.5 eV: J 1.897e+05, ratio 4.402e+06
      below top 4.402e+06, above top 0.554
  kappa 19.5, t 5.0 nm, field 2.000 MV/cm
    offset 0.0 eV: J 7.607e+06, ratio 0.855
    offset 0.5 eV: J 4.392e+02, ratio 1.019e+04
      below top 1.019e+04, above top 0.534
  kappa 39.0, t 10.0 nm, field 1.000 MV/cm
    offset 0.0 eV: J 5.590e+06, ratio 0.628
    offset 0.5 eV: J 3.448e+00, ratio 8.000e+01
      below top 7.932e+01, above top 0.683
  kappa 78.0, t 20.0 nm, field 0.500 MV/cm
    offset 0.0 eV: J 6.336e+06, ratio 0.712
    offset 0.5 eV: J 2.576e-01, ratio 5.979e+00
      below top 5.357e+00, above top 0.621
  kappa 156.0, t 40.0 nm, field 0.250 MV/cm
    offset 0.0 eV: J 7.127e+06, ratio 0.801
    offset 0.5 eV: J 7.345e-02, ratio 1.704e+00
      below top 1.172e+00, above top 0.533
  kappa 312.0, t 80.0 nm, field 0.125 MV/cm
    offset 0.0 eV: J 6.989e+06, ratio 0.786
    offset 0.5 eV: J 3.884e-02, ratio 9.013e-01
      below top 4.075e-01, above top 0.494
WKB below-top ratio, kappa 39 = 86.690
WKB below-top ratio, kappa 78 = 6.552
Film comparison, wave current:
  kappa 3.9, t 1.0 nm, offset 3.0 eV: 5.828e-01 A/cm^2
  kappa 19.5, t 5.0 nm, offset 1.5 eV: 3.516e-14 A/cm^2
  kappa 78.0, t 20.0 nm, offset 0.0 eV: 6.336e+06 A/cm^2
  kappa 78.0, t 20.0 nm, offset 1.0 eV: 7.741e-10 A/cm^2
offset for leakage limit, thermionic formula = 0.538 eV
wave current there, kappa 156 = 1.659e-02 A/cm^2
offset for leakage limit, wave, kappa 78 = 0.582 eV
film mobility = 0.1 cm^2/(V s)
space-charge-limited J, kappa 39 = 3.885e+05 A/cm^2
space-charge-limited J, kappa 78 = 9.712e+04 A/cm^2
kappa needed to reach the limit this way = 2.43e+05
film thickness then = 62.3 micrometre
PASS
```
